# Semiclassical ballistic transport does not beat the thermal subthreshold swing: a program that tests the result

```python
"""
Claim under test: semiclassically, a ballistic transistor still has
    S = dVg/dlog10(I) >= (kT/e) ln 10,
because the current over the barrier samples the source's thermal tail.
Conditions: a passive gate, source and drain at one temperature and both
open to every channel mode, and transmission fixed relative to the barrier
top. Wave reflection at abrupt barrier edges can take S below this value.
Swing under these conditions, with mobile charge included:
    S = (kT ln10/e) (1+q) / (aG <1-fS-fD>), where
  fS, fD : source and drain Fermi functions, source Fermi level = 0
  aG     : fraction of the gate voltage that moves the barrier top
  q      : reduction of gate control by mobile charge at the barrier top
  < >    : average weighted by modes * transmission * (fS-fD)
Energies are in eV, lengths in nm, currents in A/m (= uA/um).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, gamma, gammainc

TEMP = 300.0
KT = sc.k * TEMP / sc.e
THERMAL = 1000 * KT * np.log(10)          # mV per decade
MASS, VALLEYS = 0.19, 2
LENGTH, FILM, OXIDE = 15.0, 5.0, 1.0
VD, AG, AD, E0 = 0.6, 0.95, 0.03, 0.40
SOURCE_DEPTH, GAP = 0.10, 1.12
HB2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # eV nm^2
C_GATE = 2 * 3.9 * sc.epsilon_0 / (OXIDE * 1e-9)
C_SUM = C_GATE / AG
N2D = VALLEYS * MASS * sc.m_e * KT * sc.e / (np.pi * sc.hbar**2)

# kinetic energy above the barrier is u^2, which removes the root at zero
U = np.linspace(0.0, 1.4, 1401)
EPS = U**2
DU = U[1] - U[0]


def trapz(y, dx):
    return dx * (np.sum(y, axis=-1) - 0.5 * (y[..., 0] + y[..., -1]))


def window(energy, kts=KT, ktd=KT, vd=VD):
    return expit(-energy / kts) - expit(-(energy + vd) / ktd)


def mode_integral(barrier, trans=1.0, kts=KT, ktd=KT, vd=VD):
    f = window(barrier + EPS, kts, ktd, vd)
    return trapz(2 * EPS * trans * f, DU)


PREF = (2 * sc.e / sc.h) * VALLEYS * np.sqrt(2 * MASS * sc.m_e)
PREF *= sc.e**1.5 / (np.pi * sc.hbar)


def current(barrier, trans=1.0):
    return PREF * mode_integral(barrier, trans)


def mean_factor(barrier, trans=1.0, vd=VD):
    e = barrier + EPS
    w = EPS * trans * window(e, vd=vd)
    g = 1 - expit(-e / KT) - expit(-(e + vd) / KT)
    return trapz(w * g, DU) / trapz(w, DU)


def swing(func, barrier, h=1e-3):
    """mV per decade as the energy argument falls, by central difference."""
    return 2000 * h / np.log10(func(barrier - h) / func(barrier + h))


# --- current from its definition: sum of velocity over k-space
node, weight = np.polynomial.legendre.leggauss(240)
kmax = np.sqrt(2 * MASS * sc.m_e * 1.2 * sc.e) / sc.hbar
k = 0.5 * kmax * (node + 1)
wk = 0.5 * kmax * weight
kx, ky = np.meshgrid(k, k, indexing="ij")
kin = sc.hbar**2 * (kx**2 + ky**2) / (2 * MASS * sc.m_e) / sc.e
vx = sc.hbar * kx / (MASS * sc.m_e)
flux = 2 * (wk @ (vx * window(0.05 + kin)) @ wk)   # both signs of ky
i_def = sc.e * 2 * VALLEYS / (4 * np.pi**2) * flux
assert abs(i_def / current(0.05) - 1) < 1e-6

# --- transmission of a scattering channel by random walks
rng = np.random.default_rng(7)


def walk_transmission(mfp, count=200000):
    x = np.zeros(count)
    direction = np.ones(count)
    passed = 0
    while x.size:
        x = x + direction * rng.exponential(mfp, x.size)
        passed += np.count_nonzero(x > LENGTH)
        inside = (x >= 0) & (x <= LENGTH)
        x, direction = x[inside], -direction[inside]
    return passed / count


MFPS = [np.inf, 15.0, 1.5]
TRANS = [1.0] + [m / (m + LENGTH) for m in MFPS[1:]]
walks = [walk_transmission(m) for m in MFPS[1:]]
for a, b in zip(walks, TRANS[1:]):
    assert abs(a - b) < 0.006             # at least five standard errors

# --- bound and slope formula for random biases and random transmissions,
# each transmission a fixed function of energy above the barrier top
largest = 0.0
for _ in range(300):
    t_any = rng.random(U.size)
    b, vd, h = rng.uniform(-0.1, 0.4), rng.uniform(0.01, 0.8), 1e-4
    up = mode_integral(b - h, t_any, vd=vd)
    dn = mode_integral(b + h, t_any, vd=vd)
    slope = KT * np.log(up / dn) / (2 * h)
    assert abs(slope - mean_factor(b, t_any, vd)) < 1e-5
    assert slope < 1
    largest = max(largest, slope)


# --- self-consistent device
def density(barrier, t):
    s = np.logaddexp(0, -barrier / KT)
    d = np.logaddexp(0, -(barrier + VD) / KT)
    return 0.5 * N2D * ((2 - t) * s + t * d)


def barrier_top(vg, t):
    bare = E0 - AG * vg - AD * VD
    return brentq(lambda b: b - bare - sc.e * density(b, t) / C_SUM,
                  -2, 2, xtol=1e-14, rtol=1e-14)


def device_current(vg, t):
    return current(barrier_top(vg, t), t)


def device_swing(vg, t, h=1e-3):
    ratio = device_current(vg + h, t) / device_current(vg - h, t)
    return 2000 * h / np.log10(ratio)


def swing_formula(vg, t):
    b = barrier_top(vg, t)
    occ = (2 - t) * expit(-b / KT) + t * expit(-(b + VD) / KT)
    q = sc.e / C_SUM * N2D * occ / (2 * KT)
    return THERMAL * (1 + q) / (AG * mean_factor(b, t))


gates = [0.0, 0.1, 0.2, 0.3, 0.4, 0.5]
table = []
for vg in gates:
    s_row = [device_swing(vg, t) for t in TRANS]
    for s, t in zip(s_row, TRANS):
        assert abs(s / swing_formula(vg, t) - 1) < 3e-4
        assert s > THERMAL
    if vg <= 0.1:
        assert max(s_row) / min(s_row) - 1 < 1e-3
    table.append((vg, [device_current(vg, t) for t in TRANS], s_row))

target = device_current(0.1, 1.0)
shifts = []
for t in TRANS[1:]:
    v = brentq(lambda x: device_current(x, t) - target, 0.0, 0.4)
    shifts.append(1000 * (v - 0.1))
    assert abs(shifts[-1] / (1000 * KT / AG * np.log(1 / t)) - 1) < 2e-3

# --- at 0.6 V drain bias the drain injects almost nothing over the barrier,
# so the source temperature sets the slope; at low drain bias both matter
kt200 = sc.k * 200 / sc.e
s_hot_source = swing(lambda b: mode_integral(b, 1, KT, kt200), 0.25)
s_cold_source = swing(lambda b: mode_integral(b, 1, kt200, KT), 0.25)
assert abs(s_hot_source / THERMAL - 1) < 1e-3
assert abs(s_cold_source / (THERMAL * 200 / TEMP) - 1) < 1e-3

# --- remove the source tail above a cutoff energy
CUT, B_CUT = 0.25, 0.20


def cut_current(b, t=1.0):
    f = lambda u: 2 * u * u * t * window(b + u * u)
    return quad(f, 0, np.sqrt(CUT - b), epsabs=0, epsrel=1e-11)[0]


s_cut = swing(cut_current, B_CUT, 1e-4)
s_cut_scat = swing(lambda b: cut_current(b, 0.5), B_CUT, 1e-4)
xc = (CUT - B_CUT) / KT
low_gamma = gamma(1.5) * gammainc(1.5, xc)
s_cut_formula = THERMAL / (1 + np.sqrt(xc) * np.exp(-xc) / low_gamma)
assert abs(s_cut / s_cut_formula - 1) < 2e-3
assert abs(s_cut_scat / s_cut - 1) < 1e-6 and s_cut < THERMAL


# --- wave transmission, integrated from the drain back to the source
def wave_transmission(energy, pot, dx, mass):
    c = HB2M / mass
    kl = np.sqrt((energy - pot[0]) / c)
    kr = np.sqrt((energy - pot[-1]) / c)
    psi, der = np.ones(energy.size, complex), 1j * kr
    for v in pot[::-1]:
        q = np.sqrt((energy - v + 1e-16j) / c)
        co, si = np.cos(q * dx), np.sin(q * dx)
        psi, der = psi * co - der * si / q, psi * q * si + der * co
    incoming = 0.5 * (psi + der / (1j * kl))
    return kr / (kl * np.abs(incoming)**2)


a_w, v_w, dx_w = 2.0, 0.3, 0.05
xw = np.arange(-24, 24, dx_w) + dx_w / 2
ew = np.array([0.1, 0.2, 0.3, 0.4])
tw = wave_transmission(ew, v_w / np.cosh(xw / a_w)**2, dx_w, MASS)
cw = HB2M / MASS
sh = np.sinh(np.pi * a_w * np.sqrt(ew / cw))**2
ch = np.cosh(np.pi / 2 * np.sqrt(4 * v_w * a_w**2 / cw - 1))**2
assert np.max(np.abs(tw / (sh / (sh + ch)) - 1)) < 5e-3

EDGE, U_GATE = 1.5, 0.30       # edge length in nm, gate-set energy in eV


def gate_control(x, length):
    return expit(x / EDGE) - expit((x - length) / EDGE)


def profile(x, ub, length):
    rise = (ub + SOURCE_DEPTH) * expit(x / EDGE)
    fall = (ub + SOURCE_DEPTH + VD) * expit((x - length) / EDGE)
    return -SOURCE_DEPTH + rise - fall


def find_top(ub, length):
    r = minimize_scalar(lambda x: -profile(x, ub, length),
                        bounds=(0, length), method="bounded",
                        options={"xatol": 1e-9})
    return r.x, -r.fun


ex = np.linspace(-SOURCE_DEPTH + 1e-3, U_GATE + 0.5, 1200)
supply = trapz(window(ex[:, None] + EPS[None, ::2]), 2 * DU)


def wave_current(ub, length, mass):
    dx = 0.1
    x = np.arange(-10 * EDGE, length + 10 * EDGE, dx) + dx / 2
    t = wave_transmission(ex, profile(x, ub, length), dx, mass)
    y = t * supply
    below = ex < find_top(ub, length)[1]
    total = trapz(y, ex[1] - ex[0])
    return total, np.sum(y[below]) / np.sum(y)


tunnel = []
for length, mass in [(15.0, 0.19), (7.0, 0.19), (15.0, 0.05)]:
    xt, ut = find_top(U_GATE, length)
    s_cl = swing(lambda u: mode_integral(find_top(u, length)[1]),
                 U_GATE, 5e-3)
    s_q = swing(lambda u: wave_current(u, length, mass)[0],
                U_GATE, 5e-3)
    share = wave_current(U_GATE, length, mass)[1]
    assert abs(s_cl * gate_control(xt, length) / THERMAL - 1) < 3e-3
    assert s_q > s_cl > THERMAL
    tunnel.append((length, mass, ut, s_cl, s_q, share))

# --- drift-diffusion on the same 15 nm barrier
xd = np.linspace(-15, 30, 9001)


def diffusive(ub):
    return 1 / trapz(np.exp(profile(xd, ub, 15.0) / KT), xd[1] - xd[0])


s_dd = swing(diffusive, U_GATE, 5e-3)
wd = np.exp(profile(xd, U_GATE, 15.0) / KT)
s_mean = np.sum(wd * gate_control(xd, 15.0)) / np.sum(wd)
assert abs(s_dd * s_mean / THERMAL - 1) < 1e-3 and s_dd > THERMAL
assert abs(s_dd / tunnel[0][3] - 1) < 0.05

# --- higher subbands: (valleys, mass along width, mass along film normal)
B_SUB = 0.25
ladders = [(2, 0.19, 0.916), (2, 0.916, 0.19), (2, 0.19, 0.19)]
ground = HB2M * np.pi**2 / (0.916 * FILM**2)
levels = []
for gv, my, mz in ladders:
    for n in range(1, 6):
        off = HB2M * np.pi**2 * n * n / (mz * FILM**2) - ground
        levels.append((gv * np.sqrt(my), off))


def all_subbands(b):
    return sum(w * mode_integral(b + off) for w, off in levels)


sub_gain = all_subbands(B_SUB) / (levels[0][0] * mode_integral(B_SUB))
boltz = sum(w * np.exp(-o / KT) for w, o in levels) / levels[0][0]
s_sub = swing(all_subbands, B_SUB)
assert abs(sub_gain / boltz - 1) < 1e-3
assert abs(s_sub / THERMAL - 1) < 1e-3

# --- mean free path that grows while the gate opens the channel
t_a, t_b = 15 / (15 + LENGTH), 18 / (18 + LENGTH)
decades = np.log10(current(0.15, t_b) / current(0.35, t_a))
s_drift = 200 / decades
s_same = 200 / np.log10(current(0.15) / current(0.35))
assert s_drift < THERMAL < s_same
assert abs(1 / s_drift - 1 / THERMAL - np.log10(t_b / t_a) / 200) < 1e-5

# --- warm operation and band-to-band margin
kt_hot = sc.k * 358.15 / sc.e
s_warm = swing(lambda b: mode_integral(b, 1, kt_hot, kt_hot), 0.25)
assert abs(s_warm / (THERMAL * 358.15 / TEMP) - 1) < 1e-3
b_off = barrier_top(0.0, 1.0)
margin = (-VD - SOURCE_DEPTH) - (b_off - GAP)
assert margin > 0

print(f"temperature {TEMP:.0f} K, kT {1000*KT:.3f} meV")
print(f"thermal swing kT ln10/e: {THERMAL:.3f} mV/decade")
print(f"channel {LENGTH:.0f} nm, film {FILM:.0f} nm, oxide {OXIDE:.0f} nm")
print(f"mass {MASS} m_e, valleys {VALLEYS}, drain bias {VD} V")
print(f"gate control {AG}, drain control {AD}, E0 {E0} eV")
print(f"gate capacitance {100*C_GATE:.3f} uF/cm2")
print(f"2D density scale N2D {N2D/1e16:.3f} e12 /cm2")
print(f"thermal swing / gate control: {THERMAL/AG:.3f} mV/decade")
print(f"k-space current, barrier 0.05 eV: {i_def:.3f} uA/um")
print(f"mode-integral current, same: {current(0.05):.3f} uA/um")
for m, t, w in zip(MFPS[1:], TRANS[1:], walks):
    print(f"mfp {m} nm: t formula {t:.4f}, random walks {w:.4f}")
print(f"largest kT*slope in 300 random cases: {largest:.8f}")
print("columns below: ballistic, mfp 15 nm, mfp 1.5 nm")
for vg, cur, sw in table:
    print(f"Vg {vg:.1f} V: I = " + ", ".join(f"{c:.4g}" for c in cur)
          + " uA/um")
    print("   S = " + ", ".join(f"{s:.3f}" for s in sw) + " mV/decade")
print(f"barrier top at Vg=0, ballistic: {b_off:.4f} eV")
for m, s in zip(MFPS[1:], shifts):
    print(f"gate shift that offsets mfp {m} nm: {s:.2f} mV")
print(f"source 300 K, drain 200 K: S {s_hot_source:.2f} mV/decade")
print(f"source 200 K, drain 300 K: S {s_cold_source:.2f} mV/decade")
print(f"source cut at {CUT} eV, barrier {B_CUT} eV, x = {xc:.3f}")
print(f"  S ballistic {s_cut:.2f}, t=0.5 {s_cut_scat:.2f} mV/decade")
print(f"  S from cut-tail formula {s_cut_formula:.2f} mV/decade")
print(f"barrier profile: edge {EDGE} nm, gate-set energy {U_GATE} eV")
print(f"  source band bottom {-SOURCE_DEPTH} eV")
for length, mass, ut, s1, s2, share in tunnel:
    print(f"L {length:.0f} nm, mass {mass}: top {ut:.4f} eV,"
          f" tunnel share {100*share:.1f} %")
    print(f"   S classical {s1:.2f}, with tunnelling {s2:.2f} mV/decade")
print(f"drift-diffusion, L 15 nm: S {s_dd:.2f} mV/decade")
print(f"  mean gate control in drift-diffusion: {s_mean:.4f}")
print(f"all subbands, barrier {B_SUB} eV: current x {sub_gain:.3f}")
print(f"  S with all subbands {s_sub:.3f} mV/decade")
print(f"mfp 15 to 18 nm, barrier 0.35 to 0.15 eV: S {s_drift:.2f} mV/dec")
print(f"  same sweep, ballistic: S {s_same:.2f} mV/decade")
print(f"ideal gate at 85 C: S {s_warm:.2f} mV/decade")
print(f"band-to-band margin at Vg=0, gap {GAP} eV: {margin:.3f} eV")
print("done: every assertion held")
```

Running it gives:

```
temperature 300 K, kT 25.852 meV
thermal swing kT ln10/e: 59.526 mV/decade
channel 15 nm, film 5 nm, oxide 1 nm
mass 0.19 m_e, valleys 2, drain bias 0.6 V
gate control 0.95, drain control 0.03, E0 0.4 eV
gate capacitance 6.906 uF/cm2
2D density scale N2D 4.104 e12 /cm2
thermal swing / gate control: 62.659 mV/decade
k-space current, barrier 0.05 eV: 55.874 uA/um
mode-integral current, same: 55.874 uA/um
mfp 15.0 nm: t formula 0.5000, random walks 0.5004
mfp 1.5 nm: t formula 0.0909, random walks 0.0912
largest kT*slope in 300 random cases: 0.99999993
columns below: ballistic, mfp 15 nm, mfp 1.5 nm
Vg 0.0 V: I = 0.0001552, 7.761e-05, 1.411e-05 uA/um
   S = 62.659, 62.659, 62.659 mV/decade
Vg 0.1 V: I = 0.006122, 0.003061, 0.0005565 uA/um
   S = 62.661, 62.662, 62.663 mV/decade
Vg 0.2 V: I = 0.2411, 0.1205, 0.0219 uA/um
   S = 62.738, 62.770, 62.797 mV/decade
Vg 0.3 V: I = 9.086, 4.46, 0.7993 uA/um
   S = 65.594, 66.738, 67.645 mV/decade
Vg 0.4 V: I = 165.6, 70.08, 11.4 uA/um
   S = 111.708, 121.950, 128.859 mV/decade
Vg 0.5 V: I = 695.3, 261.4, 39.72 uA/um
   S = 229.737, 248.471, 260.791 mV/decade
barrier top at Vg=0, ballistic: 0.3820 eV
gate shift that offsets mfp 15.0 nm: 18.86 mV
gate shift that offsets mfp 1.5 nm: 65.27 mV
source 300 K, drain 200 K: S 59.53 mV/decade
source 200 K, drain 300 K: S 39.68 mV/decade
source cut at 0.25 eV, barrier 0.2 eV, x = 1.934
  S ballistic 45.33, t=0.5 45.33 mV/decade
  S from cut-tail formula 45.32 mV/decade
barrier profile: edge 1.5 nm, gate-set energy 0.3 eV
  source band bottom -0.1 eV
L 15 nm, mass 0.19: top 0.2915 eV, tunnel share 19.9 %
   S classical 60.42, with tunnelling 60.72 mV/decade
L 7 nm, mass 0.19: top 0.1895 eV, tunnel share 74.0 %
   S classical 74.21, with tunnelling 81.85 mV/decade
L 15 nm, mass 0.05: top 0.2915 eV, tunnel share 60.3 %
   S classical 60.42, with tunnelling 63.73 mV/decade
drift-diffusion, L 15 nm: S 61.55 mV/decade
  mean gate control in drift-diffusion: 0.9672
all subbands, barrier 0.25 eV: current x 1.437
  S with all subbands 59.527 mV/decade
mfp 15 to 18 nm, barrier 0.35 to 0.15 eV: S 58.87 mV/dec
  same sweep, ballistic: S 59.53 mV/decade
ideal gate at 85 C: S 71.07 mV/decade
band-to-band margin at Vg=0, gap 1.12 eV: 0.038 eV
done: every assertion held
```
